# The Optical Dielectric Constant at Which Fermi-Level Pinning Is Half Complete

## Problem

The electron barrier $\Phi_B$ at a contact between a metal and a semiconductor or insulator is the energy from the metal's Fermi level up to the conduction band edge at the interface. Its response to the choice of metal is described by the slope parameter

$$
S=\frac{d\Phi_B}{d\Phi_m},
$$

where $\Phi_m$ is the work function of the metal. Both energies are in eV, so $S$ is a pure number. Mönch's empirical relation connects it with the optical dielectric constant $\varepsilon$ of the semiconductor or insulator:

$$
S=\frac{1}{1+0.1(\varepsilon-1)^2}.
$$

Here $\varepsilon$ is the electronic part of the dielectric response, without the contribution of the moving lattice.

(a) Say what "halfway between full pinning and no pinning" means for $S$, and find the $\varepsilon$ at which it occurs.

(b) How many digits does the answer deserve, and how strongly does $S$ react to an error in $\varepsilon$ or in the coefficient 0.1?

(c) Model the contact by a uniform density of interface states. Derive the barrier, and find what the halfway condition means for the charge at the interface.

(d) Apply the model to a gate dielectric at the halfway point with gap 5.8 eV, electron affinity $\chi=2.5$ eV and a neutrality level 2.0 eV below the conduction band. The interface states lie at an effective distance $\delta=0.3$ nm from the metal charge, in a layer of relative permittivity $\varepsilon_i=3$. Compare metals with work functions 4.1 and 5.1 eV.

(e) Estimate how a field of 1 MV/cm, which drives electrons from the metal into the dielectric, changes the barriers. The static dielectric constant is $\varepsilon_s=20$.

## Solution

### (a) The halfway point

Without pinning, a change of work function passes in full to the barrier, so $S=1$. This is the Schottky limit. With full pinning the barrier does not depend on the metal, so $S=0$. This is the Bardeen limit. Halfway between them the slope is

$$
S=\frac{1+0}{2}=\frac12 .
$$

The midpoint is taken in $S$ and not in $\varepsilon$. The relation gives $S=1$ at $\varepsilon=1$, but it reaches $S=0$ only as $\varepsilon\to\infty$, so the two limits have no midpoint on the $\varepsilon$ axis.

Set the relation equal to one half:

$$
\frac{1}{1+0.1(\varepsilon-1)^2}=\frac12 .
$$

Both sides are positive, so their reciprocals are also equal:

$$
1+0.1(\varepsilon-1)^2=2 .
$$

Subtract 1 and multiply by 10:

$$
(\varepsilon-1)^2=10,\qquad \varepsilon=1\pm\sqrt{10}.
$$

The lower sign gives $-2.16$. It is rejected because the electrons of a solid in a slowly varying field add to the vacuum response, so that $\varepsilon\ge1$. The result is

$$
\boxed{\varepsilon=1+\sqrt{10}\approx4.16}
$$

For $\varepsilon>1$ the denominator of the relation grows steadily with $\varepsilon$. Hence $S$ falls steadily and takes the value one half once.

In a transparent, nonmagnetic solid the refractive index is $n=\sqrt{\varepsilon}$, which here gives $n\approx2.04$. The index must be taken at frequencies too high for the lattice to follow and well below the electronic absorption edge.

The same algebra gives the dielectric constant for any slope between 0 and 1:

$$
\varepsilon=1+\sqrt{10\left(\frac1S-1\right)} .
$$

A slope of 0.9 corresponds to $\varepsilon\approx2.05$, and a slope of 0.1 to $\varepsilon\approx10.5$. The two ends of the curve have simple forms. For $0.1(\varepsilon-1)^2\ll1$, expansion of the fraction gives $S\approx1-0.1(\varepsilon-1)^2$. For $0.1(\varepsilon-1)^2\gg1$, the 1 in the denominator may be dropped, and $S\approx10/(\varepsilon-1)^2$. At $\varepsilon=12$ this last form gives 0.083, while the full relation gives 0.076. The halfway point belongs to neither end, since the two terms of the denominator are equal there.

### (b) Precision of the answer

Write the coefficient as $c$ and let $u=c(\varepsilon-1)^2$, so that $S=1/(1+u)$. The halfway condition $u=1$ gives

$$
\varepsilon=1+\frac{1}{\sqrt c}.
$$

The coefficient is quoted as 0.1. On the favourable reading 0.10, which stands for the range 0.095 to 0.105, the root runs from 4.24 down to 4.09. Read as a single digit, which stands for the range 0.05 to 0.15, it would leave the root anywhere between about 5.5 and 3.6. The third digit of 4.16 is therefore arithmetic and not knowledge about contacts, and "about 4.2" is the most that the relation can support. At $\varepsilon=4.2$ the relation gives $S=0.494$, which cannot be told from one half at this precision.

For the effect of $\varepsilon$ on $S$, use the chain rule:

$$
\frac{dS}{d\varepsilon}=-\frac{1}{(1+u)^2}\,\frac{du}{d\varepsilon}
=-S^2\cdot2c(\varepsilon-1).
$$

At the halfway point $S^2=1/4$, $c=1/10$ and $\varepsilon-1=\sqrt{10}$, so

$$
\frac{dS}{d\varepsilon}=-\frac14\cdot\frac{2\sqrt{10}}{10}
=-\frac{1}{2\sqrt{10}}\approx-0.158 .
$$

An error of $+0.2$ in $\varepsilon$ thus lowers $S$ by about 0.03.

For a relative error of the coefficient, note that $u$ is proportional to $c$ at fixed $\varepsilon$. Then

$$
c\,\frac{dS}{dc}=u\,\frac{dS}{du}=-\frac{u}{(1+u)^2}=-S(1-S),
$$

because $1-S=u/(1+u)$. The product $S(1-S)$ is largest at $S=1/2$, where it equals $1/4$. The halfway point is thus where the predicted slope is most sensitive to a given small relative error of the coefficient. If the coefficient that suits a particular material differs from 0.1 by 20%, an assumed figure, the slope at $\varepsilon=4.16$ lies between 0.455 and 0.556. The linear estimate $0.20\times\frac14=0.05$ agrees with this.

### (c) What happens at the interface

**Charge.** Suppose that the interface carries $D$ electronic states per unit area and per eV, spread uniformly over the gap. They are neutral when filled up to the neutrality level, which lies $\phi_0$ below the conduction band edge. The Fermi level lies $\Phi_B$ below the same edge.

If $\Phi_B>\phi_0$, the Fermi level is below the neutrality level. The states between the two levels are then empty although neutrality needs them filled, and the interface is positive. Its charge per area is

$$
\sigma=eD(\Phi_B-\phi_0),
$$

with $e>0$ and energies entered as numbers in eV. If $\Phi_B<\phi_0$, the same formula gives a negative charge.

This counting uses a sharp Fermi edge. At a finite temperature, some states above the Fermi level are filled and some below it are empty. For a uniform $D$ these two numbers are equal, since the Fermi function is antisymmetric about its value one half. The formula therefore survives as long as the Fermi level stays many $k_BT$ away from both band edges.

**Potential.** Let there be no field in the interior of the dielectric. The metal surface then carries the charge $-\sigma$, and the two sheets form a capacitor of thickness $\delta$. By Gauss's law the field between them has magnitude $\sigma/(\varepsilon_i\varepsilon_0)$. For $\sigma>0$ it points towards the metal, so the potential on the dielectric side is higher by

$$
\Delta=\frac{\sigma\delta}{\varepsilon_i\varepsilon_0}.
$$

An electron has charge $-e$, so a higher potential lowers its energy. The conduction band edge moves down by $\Delta$, read in eV.

**Barrier.** Without the dipole the barrier would be $\Phi_m-\chi$. With it,

$$
\Phi_B=\Phi_m-\chi-a(\Phi_B-\phi_0),\qquad
a=\frac{eD\delta}{\varepsilon_i\varepsilon_0}.
$$

The number $a$ is dimensionless when $D$ is counted per eV and the potential is in volts. With $D$ counted per joule, the factor $e$ would be replaced by $e^2$.

The barrier stands on both sides because it fixes the charge that shifts it. To solve for it, subtract $\phi_0$ from both sides:

$$
\Phi_B-\phi_0=(\Phi_m-\chi-\phi_0)-a(\Phi_B-\phi_0).
$$

Collect the terms with $\Phi_B-\phi_0$ on the left and divide by $1+a$:

$$
\Phi_B=\phi_0+\frac{\Phi_m-\chi-\phi_0}{1+a}.
$$

The derivative with respect to $\Phi_m$, with all other quantities held fixed, is

$$
S=\frac{1}{1+a}.
$$

This has the form of the empirical relation if

$$
a=0.1(\varepsilon-1)^2 .
$$

The last equation is an identification. The model explains why a slope of the form $1/(1+a)$ appears, but it does not derive how $a$ depends on $\varepsilon$, nor does it tell where the states come from.

**The halfway condition.** At $S=1/2$ the model has $a=1$. The barrier becomes

$$
\Phi_B=\phi_0+\frac12(\Phi_m-\chi-\phi_0)=\frac12\left[\phi_0+(\Phi_m-\chi)\right].
$$

It is the mean of the fully pinned barrier $\phi_0$ and the unpinned barrier $\Phi_m-\chi$. Put differently, the initial mismatch $\Phi_m-\chi-\phi_0$ is shared equally. One half is taken up by the interface dipole, and the other half remains as the distance between the Fermi level and the neutrality level.

### (d) The gate dielectric

**Density of states.** The condition $a=1$ fixes the density:

$$
D=\frac{\varepsilon_i\varepsilon_0}{e\delta}
=\frac{3\times8.854\times10^{-12}}{1.602\times10^{-19}\times0.3\times10^{-9}}
\ \mathrm{m^{-2}\,eV^{-1}} .
$$

This is $5.5\times10^{17}\ \mathrm{m^{-2}\,eV^{-1}}$, or $5.5\times10^{13}\ \mathrm{cm^{-2}\,eV^{-1}}$. The value depends on the ratio $\delta/\varepsilon_i$, which is a model choice, so its order of magnitude is all that should be taken from it.

**Metal with $\Phi_m=4.1$ eV.** The unpinned barrier is $4.1-2.5=1.6$ eV, and the mismatch is $1.6-2.0=-0.4$ eV. Half of it remains:

$$
\Phi_B=2.0+\tfrac12(-0.4)=1.8\ \mathrm{eV}.
$$

The Fermi level lies 0.2 eV above the neutrality level. The interface states hold $5.5\times10^{13}\times0.2=1.1\times10^{13}$ extra electrons per cm², and their dipole raises the barrier by 0.2 eV.

**Metal with $\Phi_m=5.1$ eV.** The unpinned barrier is 2.6 eV, and the mismatch is $+0.6$ eV. Hence

$$
\Phi_B=2.0+\tfrac12(0.6)=2.3\ \mathrm{eV}.
$$

Now the states lack $1.7\times10^{13}$ electrons per cm², and the dipole lowers the barrier by 0.3 eV.

**Comparison.** The work functions differ by 1.0 eV and the barriers by 0.5 eV, as $S=1/2$ requires. The barrier for holes is the gap minus the electron barrier, which gives 4.0 eV for the first metal and 3.5 eV for the second. It changes with the slope $-1/2$.

In both contacts the Fermi level is at least 1.8 eV from either band edge, far more than $k_BT$ at room temperature. A numerical charge balance, with the Fermi occupation at 300 K integrated over the 5.8 eV gap, gives the same barriers, 1.800 and 2.300 eV. Thermal smearing thus plays no part in this model.

**A strongly pinned case.** For $\varepsilon=12$ the identification gives $a=0.1\times11^2=12.1$. With $\delta$ and $\varepsilon_i$ held at the values above, this needs a density 12.1 times larger, about $6.7\times10^{14}\ \mathrm{cm^{-2}\,eV^{-1}}$. A work-function difference of 1 eV would then leave a barrier difference of 0.076 eV.

### (e) The effect of an applied field

Part (c) assumed that no field enters the dielectric. A gate dielectric in use carries one. Let its magnitude be $F=1$ MV/cm $=0.1$ V/nm, directed so that electrons are pushed out of the metal. The electric field then points towards the metal. It changes the barrier in two ways.

**Drop across the interface layer.** The field in the dielectric brings a displacement $\varepsilon_s\varepsilon_0F$ towards the metal. By Gauss's law, the displacement in the interface layer is this amount plus $\sigma$. The barrier equation gains one term:

$$
\Phi_B=\Phi_m-\chi-a(\Phi_B-\phi_0)-\frac{\varepsilon_sF\delta}{\varepsilon_i}.
$$

The new term does not contain $\Phi_B$, so it is divided by $1+a$ like the mismatch. The shift is

$$
\delta\Phi_1=-S\,\frac{\varepsilon_sF\delta}{\varepsilon_i}
=-\frac12\cdot\frac{20\times0.1\times0.3}{3}\ \mathrm{eV}=-0.10\ \mathrm{eV}.
$$

The interface states halve this shift too. As the barrier falls, they take up electrons and oppose the change.

**Image force.** An electron at distance $x$ from the metal is attracted by its image, which lies at distance $2x$ from it. The force is $e^2/[4\pi\varepsilon\varepsilon_0(2x)^2]$. Integrated from $x$ to infinity, it gives an energy $-e^2/(16\pi\varepsilon\varepsilon_0x)$. In eV, and with the applied field included, the energy relative to the barrier is

$$
U(x)=-\frac{e}{16\pi\varepsilon\varepsilon_0x}-Fx .
$$

At the maximum the derivative vanishes:

$$
\frac{e}{16\pi\varepsilon\varepsilon_0x_m^2}=F,\qquad
x_m=\sqrt{\frac{e}{16\pi\varepsilon\varepsilon_0F}}\approx0.93\ \mathrm{nm}.
$$

The first condition, multiplied by $x_m$, shows that both terms of $U$ have the magnitude $Fx_m$ there. The lowering is therefore

$$
2Fx_m=\sqrt{\frac{eF}{4\pi\varepsilon\varepsilon_0}}
\approx2\times0.1\times0.93\ \mathrm{eV}\approx0.19\ \mathrm{eV}.
$$

The optical constant 4.16 is used on the assumption that the electron passes this region before the lattice can respond. In a uniform dielectric, a full lattice response would replace 4.16 by 20 and reduce the lowering by the factor $\sqrt{4.16/20}\approx0.46$. The maximum would then lie only 0.42 nm from the metal, so close to the 0.3 nm interface layer that the formula could not be trusted for this contact.

**Result.** Simple addition of the two effects gives barriers of about 1.5 eV and 2.0 eV, instead of 1.8 eV and 2.3 eV. The sum is an estimate, because the image formula treats the dielectric as uniform up to the metal, while the interface layer fills the first 0.3 nm. The term $-Fx$ also includes a drop of $F\delta=0.03$ eV across this layer, although the first shift already contains the full drop there. This double counting makes the summed barriers too low by 0.03 eV. The layer also changes the image force itself. If its permittivity is well below that of the dielectric, as it would be with a full lattice response, the maximum outside the layer can disappear, and with it the lowering of 0.19 eV. An electron in the dielectric close to such a layer is even repelled by it, which raises the barrier further. The sums are therefore rough estimates, and the barriers in the field could be higher by 0.2 eV or more.

Neither shift contains $\Phi_m$. At equal field the difference between the two barriers stays at 0.5 eV, and $S$ remains one half. At equal voltage the two contacts may carry different fields, and the measured difference then mixes pinning with field lowering. A slope should therefore be taken from barriers that refer to the same field, or to zero field.

### Comparison with real materials

The gap, affinity and static constant of the example are rough typical values for HfO₂. The neutrality level and the layer parameters are round model choices. With rough optical constants, the relation places three familiar materials as follows.

| Material | Rough $\varepsilon$ | $S$ from the relation |
|---|---|---|
| SiO₂ | 2.1 | 0.89 |
| HfO₂ | 4.0 | 0.53 |
| Si | 12 | 0.08 |

HfO₂ thus lies near the halfway point, SiO₂ near the unpinned end and silicon near the pinned end. For HfO₂ the choice of optical constant matters: a value of 3.6 would give a slope of 0.60, and 4.4 would give 0.46. These slopes are predictions of an empirical trend and not measurements on particular contacts.

Real gate stacks can break the assumption that the interface states hold all the charge near the metal. Defects or a reacted layer can add a fixed charge. If $N_f$ positive charges per area sit in the plane of the states, they enter the barrier equation just as the applied displacement did, and at $a=1$ the shift is $-\frac12N_f/D$. For an assumed $N_f=10^{13}\ \mathrm{cm^{-2}}$ this is about $-0.09$ eV. If $N_f$ is the same for all metals, the slope is unchanged. If it rises or falls with the work function, for instance through a chemical reaction, the apparent slope differs from $S$, and the optical dielectric constant alone no longer predicts it.

The main computed values are listed in the numerical output below.

## Calculated quantities

```
S at eps = 1: 1.000
S at very large eps: 0.000
halfway slope S: 0.500
optical dielectric constant at halfway: 4.1623
rejected root: -2.1623
refractive index at halfway: 2.040
S at eps = 4.2: 0.4941
dS/deps at halfway: -0.1581
root for coefficient 0.095: 4.244
root for coefficient 0.105: 4.086
S at halfway eps, coefficient 0.08: 0.556
S at halfway eps, coefficient 0.12: 0.455
SiO2: rough eps 2.1, S = 0.892
HfO2: rough eps 4.0, S = 0.526
Si: rough eps 12.0, S = 0.076
model gap: 5.8 eV
model electron affinity: 2.5 eV
neutrality level below conduction band: 2.0 eV
effective dipole distance: 0.3 nm
relative permittivity of interface layer: 3.0
static dielectric constant: 20
temperature: 300 K
state density at halfway: 5.526e+13 per cm2 per eV
metal with work function 4.1 eV:
  barrier without pinning: 1.600 eV
  initial mismatch: -0.400 eV
  lowering by dipole: -0.200 eV
  barrier at halfway: 1.800 eV
  net positive charges: -1.105e+13 per cm2
metal with work function 5.1 eV:
  barrier without pinning: 2.600 eV
  initial mismatch: 0.600 eV
  lowering by dipole: 0.300 eV
  barrier at halfway: 2.300 eV
  net positive charges: 1.658e+13 per cm2
barrier difference of the two metals: 0.500 eV
applied field: 1.0 MV/cm
barrier shift from interface layer: -0.100 eV
image-force lowering: 0.186 eV
distance of image-force maximum: 0.93 nm
barrier in field, metal 4.1 eV: 1.514 eV
barrier in field, metal 5.1 eV: 2.014 eV
```
